# Occupancy variance and low-frequency noise for an exponential trap density

At 300 K the thermal energy \(kT\) is 25.85 meV. Take oxide traps whose density per unit energy grows by a factor \(e\) every 100 meV. The variance of their electron number equals the number of traps in a band of width 28.93 meV, counted with the density at the Fermi level. A density flat in energy gives a width of 25.85 meV. Why is the exponential case 12 % larger, when the slope adds traps above the Fermi level and removes them below it?

## 1. One trap

A trap at energy \(E\) holds \(n=0\) or \(n=1\) electron. In equilibrium with a channel of Fermi level \(E_F\), its mean occupancy is

\[
f=\frac{1}{1+e^{x}},\qquad x=\frac{E-E_F}{kT}.
\]

The empty and filled states have equal statistical weight here; section 4 lifts this. Since \(n^2=n\), the mean of \(n^2\) is also \(f\), and the variance is

\[
v=f-f^2=f(1-f)=\frac{e^x}{(1+e^x)^2}.
\]

Differentiating \(f\) gives \(df/dx=-e^x/(1+e^x)^2\), so \(v=-df/dx\). Dividing numerator and denominator by \(e^x\) gives \(v=1/(e^{x/2}+e^{-x/2})^2\), which is even in \(x\).

Limits: at \(x=0\) the variance is 1/4, and far from the Fermi level it falls as \(e^{-|x|}\). A trap that is nearly always full is as quiet as one that is nearly always empty.

## 2. Many traps, flat density

Let the traps be independent, with \(N(E)\,dE\) of them per unit volume in \(dE\). Variances of independent numbers add, so the variance per volume is \(\int N(E)\,f(1-f)\,dE\). For constant \(N=N_F\), using \(dE=kT\,dx\),

\[
N_F\,kT\int_{-\infty}^{\infty}\left(-\frac{df}{dx}\right)dx
=N_F\,kT\,[f(-\infty)-f(\infty)]=N_F\,kT .
\]

This is the usual factor \(kT\). It vanishes as \(T\to0\), when every trap is settled.

## 3. Exponential density

Now let

\[
N(E)=N_F\,e^{(E-E_F)/E_0},\qquad a=\frac{kT}{E_0},
\]

where \(N_F\) is the density at the Fermi level. The variance per volume becomes \(N_FK\), with

\[
K=kT\,I(a),\qquad I(a)=\int_{-\infty}^{\infty}e^{ax}\,v(x)\,dx .
\]

**Why the slope does not cancel.** Because \(v\) is even, only the even part of \(e^{ax}\) survives:

\[
I(a)=\int_{-\infty}^{\infty}\cosh(ax)\,v(x)\,dx .
\]

The linear term does cancel. But \(\cosh(ax)\ge1\): an exponential gains more above \(E_F\) than it loses at the same distance below. The excess is an effect of curvature. It also follows that \(I(-a)=I(a)\), so a density falling with energy gives the same \(K\).

**Convergence.** For \(x\to-\infty\) the integrand behaves as \(e^{(1+a)x}\), for \(x\to+\infty\) as \(e^{-(1-a)x}\). With \(a>0\) the upper tail converges if \(a<1\), that is, if \(E_0>kT\).

**Integration by parts.** For \(0<a<1\), insert \(v=-df/dx\):

\[
I=-\left[e^{ax}f\right]_{-\infty}^{\infty}+a\int_{-\infty}^{\infty}e^{ax}f\,dx .
\]

At the upper end \(e^{ax}f\to e^{-(1-a)x}\to0\); at the lower end \(f\to1\) and \(e^{ax}\to0\). Hence

\[
I=aJ(a),\qquad J(a)=\int_{-\infty}^{\infty}\frac{e^{ax}}{1+e^x}\,dx .
\]

**The contour.** Integrate \(e^{az}/(1+e^z)\) counterclockwise around the rectangle with corners \(-R,\ R,\ R+2\pi i,\ -R+2\pi i\).

- The lower side gives \(J\) as \(R\to\infty\).
- On the upper side \(z=x+2\pi i\). The denominator is unchanged, the numerator gains \(e^{2\pi ia}\), and the direction is reversed. This side gives \(-e^{2\pi ia}J\).
- On the right side the integrand is at most \(e^{aR}/(e^R-1)\), on the left at most \(e^{-aR}/(1-e^{-R})\). Both vanish, and the sides have fixed length.

The enclosed pole is at \(z=i\pi\). There the derivative of \(1+e^z\) is \(e^{i\pi}=-1\), so the residue is \(-e^{i\pi a}\). Therefore

\[
(1-e^{2\pi ia})J=-2\pi i\,e^{i\pi a}.
\]

Dividing by \(e^{i\pi a}\) turns the left side into \((e^{-i\pi a}-e^{i\pi a})J=-2i\sin(\pi a)\,J\). Thus \(J=\pi/\sin\pi a\), and

\[
\boxed{K=kT\,\frac{\pi a}{\sin\pi a}
=\frac{\pi(kT)^2}{E_0\sin(\pi kT/E_0)}},\qquad E_0>kT .
\]

**Numbers.** With \(E_0=0.1\) eV at 300 K, \(a=0.2585\) and \(\pi a=0.8121\), whose sine is 0.7257. The ratio is 1.119, so \(K=1.119\times25.85=28.93\) meV. Direct quadrature of the energy integral gives 28.929 meV, the same as the formula to the digits shown.

**Limit of a slow exponential.** From \(\sin y= y-y^3/6+\dots\),

\[
\frac{K}{kT}=1+\frac{\pi^2a^2}{6}+\dots
\]

The flat result returns for \(E_0\gg kT\), with no linear term, as the symmetry requires. For the example these two terms give 1.110, close to the full 1.119.

**Limit \(E_0\to kT\).** Here \(\sin\pi a=\sin\pi(1-a)\approx\pi(1-a)\), so \(K/kT\approx a/(1-a)\), which diverges. The ratio is 1.57 at \(a=0.5\) and already 4.28 at \(a=0.8\). At \(a=1\), suppose the traps end at \(x=X\). With \(u=e^x\),

\[
\int_{-\infty}^{X}\frac{e^{2x}}{(1+e^x)^2}dx
=\int_0^{e^X}\frac{u\,du}{(1+u)^2}
=\ln(1+e^X)+\frac{1}{1+e^X}-1 .
\]

For large \(X\) this is \(X-1\). The result now depends on where the distribution ends, and the density at the Fermi level no longer fixes the variance by itself.

**Which traps contribute most?** The logarithm of the integrand is \(ax+x-2\ln(1+e^x)\). Its derivative is

\[
a+1-\frac{2e^x}{1+e^x}=a-\tanh\frac{x}{2},
\]

so the maximum is at \(x=2\,\mathrm{artanh}\,a\), here 13.68 meV above \(E_F\). This does not mean that one may keep the width \(kT\) and take the density at the peak: that would give a factor \(e^{0.1368}=1.147\), not 1.119. The formula pairs \(K\) with the density at \(E_F\).

**A check without the integral.** Place 2729 discrete levels so that their density is exponential with \(E_0=0.1\) eV, reaches 500 per eV at \(E_F\), and ends 0.4 eV above it. Build the full probability distribution of the total electron number by adding one level at a time. Its variance is 14.4644; the formula gives \(500\times0.028929=14.4645\).

## 4. Unequal statistical weights

Suppose the filled state has \(g\) times the weight of the empty one, for instance \(g=2\) for an unpaired spin. Then

\[
f=\frac{1}{1+e^x/g}=\frac{1}{1+e^{y}},\qquad y=x-\ln g .
\]

The occupancy is one half at \(E_F+kT\ln g\). Substituting \(x=y+\ln g\),

\[
\int e^{ax}f(1-f)\,dx=g^a\int e^{ay}\frac{e^y}{(1+e^y)^2}\,dy=g^aI(a).
\]

For \(g=2\) the factor is \(2^{0.2585}=1.196\), larger than the correction from \(K\) itself. One may keep the boxed formula if "Fermi level" is read as the energy of half occupancy. In the flat limit \(a\to0\) the factor is 1 and the distinction disappears.

## 5. From variance to noise

**One trap in time.** Let an empty trap capture at rate \(c\) and a full one emit at rate \(e_n\), both constant. The probability \(p\) of being full obeys

\[
\frac{dp}{dt}=c(1-p)-e_n p .
\]

Its steady value is \(f=c/(c+e_n)\), and deviations decay with \(\tau=1/(c+e_n)\). The correlation function is \(f(1-f)e^{-|t|/\tau}\). With \(\omega=2\pi\nu\), the one-sided spectrum, defined for positive frequencies \(\nu\), is

\[
4f(1-f)\int_0^\infty e^{-t/\tau}\cos\omega t\,dt
=4f(1-f)\frac{\tau}{1+\omega^2\tau^2}.
\]

**Traps at all depths.** Electrons tunnel to a trap at depth \(z\), with \(\tau=\tau_0e^{z/\lambda}\). Then \(dz=\lambda\,d\tau/\tau\), and

\[
\int\frac{\tau}{1+\omega^2\tau^2}\,dz
=\lambda\int\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\lambda}{\omega}\bigl[\arctan\omega\tau\bigr]
\to\frac{\lambda}{\omega}\frac{\pi}{2}=\frac{\lambda}{4\nu}.
\]

The last step requires \(\omega\tau\ll1\) for the shallowest traps and \(\omega\tau\gg1\) for the deepest. Within that window \(\tau_0\) drops out. This matters because \(\tau=f/c\) by the definitions above, so \(\tau\) generally depends on energy; the result survives, and the energy integral is still \(K\).

For gate area \(A\), the factor 4 cancels and the number spectrum is \(A\lambda N_FK/\nu\). If each trapped electron shifts the flat-band voltage by \(q/(AC_{ox})\), with \(C_{ox}\) the oxide capacitance per area, multiplying by the square of this shift gives

\[
S_V=\frac{q^2\lambda N_FK}{A\,C_{ox}^2\,\nu}.
\]

**Numbers.** Take an n-channel Si/SiO2 transistor near threshold: \(N_F=10^{17}\) cm⁻³ eV⁻¹, \(\lambda=0.1\) nm, \(\tau_0=10^{-10}\) s, a 10 nm oxide with \(C_{ox}=0.345\) µF/cm², a gate of 20 µm × 5 µm, and \(\nu=10\) Hz. In SI units, with energy in eV,

\[
S_V=\frac{(1.602\times10^{-19})^2(10^{-10})(10^{23})(0.02893)}
{(10^{-10})(3.45\times10^{-3})^2(10)}
\approx6.2\times10^{-13}\ \mathrm{V^2/Hz},
\]

or 0.79 µV/√Hz. The flat density gives \(5.6\times10^{-13}\) V²/Hz.

## 6. An oxide field tilts the distribution

Let the exponential law hold relative to the local oxide band edge. Under positive gate bias the edge falls towards the gate by \(qFz\), where \(F\) is the oxide field. A level at fixed energy \(E\) then lies higher relative to its local edge, so its density gains \(e^{qFz/E_0}\). Since \(e^{z/\lambda}=\tau/\tau_0\), this factor is \((\tau/\tau_0)^s\), with

\[
s=\frac{\lambda qF}{E_0}.
\]

For \(\tau_0\) independent of energy, put \(w=\omega\tau\) and extend the limits to 0 and infinity:

\[
\lambda\int\left(\frac{\tau}{\tau_0}\right)^s\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\lambda}{\omega}(\omega\tau_0)^{-s}\int_0^\infty\frac{w^s\,dw}{1+w^2}.
\]

The substitution \(w=e^{y/2}\), \(dw=\tfrac12e^{y/2}dy\), brings back the integral of section 3:

\[
\int_0^\infty\frac{w^s\,dw}{1+w^2}
=\frac12J\!\left(\frac{1+s}{2}\right)
=\frac{\pi}{2\sin[\pi(1+s)/2]}
=\frac{\pi}{2\cos(\pi s/2)},\quad |s|<1 .
\]

Relative to the field-free value \(\lambda\pi/(2\omega)\), the noise is multiplied by

\[
\frac{(\omega\tau_0)^{-s}}{\cos(\pi s/2)} .
\]

At \(F=0\) this is 1. Otherwise the spectrum falls as \(\nu^{-(1+s)}\), because slower traps lie deeper, where their density at the Fermi level is larger.

For \(F=0.2\) MV/cm, or 0.02 V/nm, \(s=0.1\times0.02/0.1=0.02\). The slope barely changes, to 1.02, yet the magnitude rises by a factor 1.46. The depth probed at 10 Hz explains the magnitude: setting \(\omega\tau=1\) gives \(z=\lambda\ln[1/(\omega\tau_0)]=1.89\) nm, where the density has grown by \(e^{0.02\times1.89/0.1}=1.46\). For small \(s\), the density in the formula is therefore close to the one at the Fermi level and at the depth probed. Letting \(\tau\) vary in proportion to \(f\), as in section 5, raises the factor from 1.46 to 1.51.

## 7. What else the simple noise law leaves out

**Gate coupling.** A charge at depth \(z\) in an oxide of thickness \(t\) shifts the flat-band voltage by the fraction \(1-z/t\) of the interface value. At 1.89 nm in 10 nm the noise is multiplied by \((1-0.189)^2=0.658\). Since a higher frequency probes shallower traps, which couple more strongly, the exponent of the frequency law also falls, by \(2\lambda/(t-z)\approx0.025\). This slightly outweighs the 0.020 added by the field. A full sum over energy and depth with the field, this coupling and \(\tau\propto f\) gives 0.952 times the simple law. The near-cancellation belongs to this field and thickness.

**Finite energy range.** If the traps exist only within ±0.2 eV of the Fermi level, 0.39 % of the variance is lost.

**Feedback between traps.** A change \(d\psi\) in surface potential moves the channel Fermi level relative to the traps by \(q\,d\psi\). Since \(\partial f/\partial E_F=f(1-f)/kT\), traps down to depth \(z\) act as a capacitance \(q^2N_FzK/kT\) per area, energies being in joules. This is 0.98 % of \(C_{ox}\). The silicon capacitance, some 0.3 to 0.7 \(C_{ox}\) near threshold, acts in parallel with \(C_{ox}\) and lowers the ratio somewhat, so the neglected feedback is of order 1 %.

**Spread between devices.** Traps sit at random, so nominally equal transistors differ. With \(u=\ln\omega\tau\), a trap contributes in proportion to \(v\,h\), where \(h=\omega\tau/(1+\omega^2\tau^2)=1/(2\cosh u)\). If trap counts in small cells are independent and Poisson distributed, each count has variance equal to its mean. The variance of the summed noise is then the integral of \((vh)^2\) over the trap density. The integrals of \(h\) and \(h^2\) over \(u\) are \(\pi/2\) and \(1/2\).

For the energy part, \(v'=-v(1-2f)\) and \(f'=-v\) give

\[
v''=v(1-2f)^2-2v^2=v(1-4v)-2v^2=v-6v^2 .
\]

Multiply by \(e^{ax}\) and integrate. Two integrations by parts turn the left side into \(a^2I\), so \(\int e^{ax}v^2dx=(1-a^2)I/6\). With \(m=N_F\lambda A\,kT\) the relative variance between devices is

\[
\frac{(1/2)(1-a^2)I/6}{(\pi/2)^2I^2\,m}=\frac{1-a^2}{3\pi^2 I\,m}.
\]

Here \(m=25.85\), and the standard deviation is 3.3 % of the mean. For \(m=3\) the formula gives 9.69 %, while 2000 randomly populated devices gave 9.43 %. The 12 % correction thus exceeds the spread in this gate, but since the spread scales as \(A^{-1/2}\), a much smaller gate would hide it in a single device.

## 8. Raising the temperature

At 400 K, \(kT=34.47\) meV and \(K=42.26\) meV, a ratio of 1.226. With \(N_F\) held fixed, the noise rises from 300 K by a factor 1.333 for the flat density and 1.461 for the exponential one.

Holding \(N_F\) fixed is a strong condition. Suppose instead that the electron density at the interface is fixed at \(n=10^{17}\) cm⁻³, in a simple nondegenerate band with density-of-states mass 1.08 electron masses. Then

\[
E_C-E_F=kT\ln\frac{N_C}{n},\qquad
N_C=2\left(\frac{2\pi m^*kT}{h^2}\right)^{3/2}.
\]

The Fermi level drops by 63.5 meV relative to the band edge \(E_C\). If the traps keep their energies relative to that edge, \(N_F\) is multiplied by \(e^{-0.635}=0.530\), and the noise by \(1.461\times0.530=0.774\). Under these conditions it falls on heating, although \(K\) rises. The sign depends on what is held fixed. In a classical model of this device (doping \(2\times10^{16}\) cm⁻³, n⁺ gate), a fixed gate voltage lowers the Fermi level by only about 27 meV, and the noise rises by a factor of about 1.1; a fixed sheet density lowers it by about 79 meV, and the factor is about 0.67. The silicon gap also shrinks by about 28 meV, so traps tied to midgap instead of \(E_C\) would bring a further factor near 0.87. Quantization of the inversion layer, with a lowest subband about \(kT\) above the edge, is neglected throughout. To test \(K\), a temperature measurement needs at least the movement of the Fermi level. With unequal statistical weights the factor \(g^a\) of section 4 changes too: for \(g=2\) it rises by 6 % between 300 and 400 K.

## 9. The model beside a real transistor

The trap density, tunnelling length and time prefactor are rough typical values for thermally grown SiO2 on silicon. The value of \(E_0\) is a model choice, since a real trap distribution need not follow one exponential. The low field suits a device near threshold with a channel doping of about \(2\times10^{16}\) cm⁻³; at \(10^{17}\) cm⁻³ the field at threshold is already near 0.5 MV/cm. In strong inversion, fields of order 2 MV/cm would make \(s=0.2\), and the expression of section 6 would multiply the noise by about 46. That requires the exponential to continue over nearly 0.4 eV more, so the number marks the failure of the extrapolation and is no forecast. The model also omits the scattering of channel electrons by trapped charge, which is not sized here, and the lattice relaxation that accompanies capture. Relaxation can add a thermal barrier, which lengthens \(\tau_0\) and moves the probed depth towards the channel. A single barrier of 0.3 eV would reduce that depth at 10 Hz from 1.89 to 0.73 nm, and the factors for field and gate coupling would become 1.16 and 0.86. The depth corrections above therefore hold for the stated \(\tau_0\) only. For the example, the field, the gate coupling and the statistical weights each move the noise by more than the replacement of \(kT\) by \(K\). When a trap density is extracted, they should be considered together: here the field and the gate coupling nearly cancel, so correcting for only one of the two would be worse than correcting for neither. The main computed values are collected in the numerical output below.

## Numbers as computed

```
Temperature: 300 K; E0: 0.10 eV
N_F: 1.0e+17 cm^-3 eV^-1; lam: 0.10 nm; tau0: 1e-10 s
Oxide: 10 nm, relative permittivity 3.9
Gate: 20 um x 5 um; frequency: 10 Hz
Oxide field: 0.2 MV/cm
kT: 25.85 meV; a = kT/E0: 0.2585
K from formula: 28.929 meV
K from quadrature: 28.929 meV
K/kT: 1.1190
K/kT from 1 + pi^2 a^2/6: 1.1099
K/kT at a = 0.5: 1.5708; at a = 0.8: 4.2758
Peak of integrand above E_F: 13.68 meV
Discrete test: 2729 levels, 500 per eV at E_F
  variance from distribution: 14.4644
  variance from formula: 14.4645
Oxide capacitance: 0.345 uF/cm^2
Voltage noise, flat density: 5.565e-13 V^2/Hz
Voltage noise, exponential density: 6.228e-13 V^2/Hz
Its square root: 0.789 uV/sqrt(Hz)
Neglected effects (noise multiplied by, unless stated):
  depth probed: 1.89 nm
  oxide field alone: 1.460
  exponent s: 0.020; frequency slope 1+s: 1.020
  reduced gate coupling alone: 0.658
  field, coupling and tau proportional to f: 0.952
  filled/empty weight ratio 2: 1.196
  variance lost outside +-0.2 eV: 0.39 %
  trap/oxide capacitance ratio: 0.98 %
  device-to-device standard deviation: 3.3 %
Random-trap test spread: 9.43 %, formula 9.69 %
At 400 K: kT 34.47 meV, K 42.26 meV
  K/kT: 1.2259
  noise ratio hot/cold, flat density: 1.333
  noise ratio hot/cold, exponential, N_F fixed: 1.461
  electron density: 1e+17 cm^-3; DOS mass: 1.08 m_e
  Fermi-level shift against band edge: -63.5 meV
  factor on N_F from this shift: 0.530
  noise ratio with the shift: 0.774
```
